# Direct flux at the floor of a hole and a trench: a numerical check

```python
"""Result under test: for isotropic incoming intensity, the direct flux fraction
at the floor centre of a circular hole equals the square of that on the mid-line
of an infinite trench of the same depth H and width W (hole diameter = W):
    F_trench = sin(alpha),  F_hole = sin(alpha)^2,  tan(alpha) = W/(2H).
A fraction is a flux divided by the flux on an open flat surface.
aspect = H/W; sticking = probability that an arriving molecule stays.
Further parts size re-emission, gas collisions, anisotropy, finite trench
length and narrowing by the growing film for one worked example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad

rng = np.random.default_rng(12345)


def trench_formula(aspect):
    return 1 / np.sqrt(1 + 4 * aspect**2)


def hole_formula(aspect):
    return 1 / (1 + 4 * aspect**2)


def mouth_integral(shape, aspect, power=0, offset=0.0, half_length=np.inf):
    """Direct fraction by integration over the mouth; lengths in units of depth.
    Incoming intensity varies as cos(theta)**power; offset is along x."""
    half = 1 / (2 * aspect)

    def density(y, x):
        r2 = 1 + (x - offset)**2 + y**2
        return (power + 2) / (2 * np.pi) * r2**(-(power + 4) / 2)

    def y_limit(x):
        if shape == "trench":
            return half_length
        return np.sqrt(max(half**2 - x**2, 0.0))

    return dblquad(density, -half, half, lambda x: -y_limit(x), y_limit,
                   epsabs=1e-10, epsrel=1e-9)[0]


def solve_flux(factors, to_mouth, sticking):
    """Incident flux on all cells with diffuse re-emission."""
    matrix = np.eye(len(to_mouth)) - (1 - sticking) * factors
    return np.linalg.solve(matrix, to_mouth)


def trench_total(width, depth, sticking, n_wall=180, n_floor=61):
    """Total flux at the floor centre, exchange factors from crossed strings."""
    a = width / 2
    zs = np.linspace(depth, 0, n_wall + 1)
    xs = np.linspace(-a, a, n_floor + 1)
    left = np.column_stack([np.full(n_wall + 1, -a), zs])
    floor = np.column_stack([xs[1:], np.zeros(n_floor)])
    right = np.column_stack([np.full(n_wall, a), zs[::-1][1:]])
    start = np.vstack([left, floor, right])
    end = np.roll(start, -1, axis=0)      # last cell is the open mouth

    def dist(p, q):
        return np.linalg.norm(p[:, None, :] - q[None, :, :], axis=2)

    exchange = (dist(start, start) + dist(end, end)
                - dist(end, start) - dist(start, end)) / 2
    np.fill_diagonal(exchange, 0.0)
    factors = exchange / np.linalg.norm(end - start, axis=1)[:, None]
    assert np.allclose(factors.sum(axis=1), 1, atol=1e-9)
    flux = solve_flux(factors[:-1, :-1], factors[:-1, -1], sticking)
    return flux[n_wall + n_floor // 2]


def hole_total(width, depth, sticking, n_wall=180, n_floor=40):
    """Total flux at the floor centre, exchange areas from coaxial discs."""
    radius = width / 2

    def discs(r1, r2, h):
        root = np.sqrt(((r1 - r2)**2 + h**2) * ((r1 + r2)**2 + h**2))
        return np.pi / 2 * (r1**2 + r2**2 + h**2 - root)

    z = np.linspace(0, depth, n_wall + 1)
    r = np.linspace(0, radius, n_floor + 1)
    g = discs(radius, radius, np.abs(z[:, None] - z[None, :]))
    band_area = 2 * np.pi * radius * np.diff(z)
    wall_wall = (g[1:, :-1] - g[:-1, :-1] - g[1:, 1:] + g[:-1, 1:]
                 + np.diag(band_area))
    through = np.diff(discs(r[:, None], radius, z[None, :]), axis=0)
    floor_wall = through[:, :-1] - through[:, 1:]
    exchange = np.block([[np.zeros((n_floor, n_floor)), floor_wall],
                         [floor_wall.T, wall_wall]])
    area = np.concatenate([np.pi * np.diff(r**2), band_area])
    mouth = np.concatenate([through[:, -1], g[1:, -1] - g[:-1, -1]])
    return solve_flux(exchange / area[:, None], mouth / area, sticking)[0]


def backward_rays(shape, width, depth, sticking, n_rays=200000):
    """Trace arrivals at the floor centre backwards until they leave the mouth.
    Returns direct fraction, total flux and standard error of the total."""
    a = width / 2
    pos = np.zeros((n_rays, 3))
    normal = np.tile([0.0, 0.0, 1.0], (n_rays, 1))
    weight, total, square, direct = 1.0, 0.0, 0.0, None
    for _ in range(250):
        u = rng.normal(size=pos.shape)
        u /= np.linalg.norm(u, axis=1)[:, None]
        d = normal + u                    # cosine law about the normal
        d /= np.linalg.norm(d, axis=1)[:, None]
        if shape == "trench":
            t_side = (a * np.sign(d[:, 0]) - pos[:, 0]) / d[:, 0]
        else:
            qa = d[:, 0]**2 + d[:, 1]**2
            qb = pos[:, 0] * d[:, 0] + pos[:, 1] * d[:, 1]
            qc = pos[:, 0]**2 + pos[:, 1]**2 - a**2
            t_side = (-qb + np.sqrt(np.maximum(qb**2 - qa * qc, 0))) / qa
        up = d[:, 2] > 0
        t_end = np.where(up, depth - pos[:, 2], -pos[:, 2]) / d[:, 2]
        at_end = t_end <= t_side
        escaped = at_end & up
        count = escaped.sum()
        if direct is None:
            direct = count / n_rays
        total += weight * count
        square += weight**2 * count
        keep = ~escaped
        step = np.minimum(t_end, t_side)[keep]
        pos = pos[keep] + step[:, None] * d[keep]
        normal = -pos / a
        normal[:, 2] = 0
        if shape == "trench":
            normal[:, 1] = 0
        normal[at_end[keep]] = [0.0, 0.0, 1.0]
        weight *= 1 - sticking
        if len(pos) == 0:
            break
    mean = total / n_rays
    return direct, mean, np.sqrt((square / n_rays - mean**2) / n_rays)


# Square law from mouth integrals over a range of shapes
print("Direct fractions by mouth integration (dimensionless)")
for aspect in (0.5, 1.0, 3.0, 10.0):
    f_t = mouth_integral("trench", aspect)
    f_h = mouth_integral("hole", aspect)
    assert abs(f_h - f_t**2) < 1e-6 * f_h
    assert abs(f_t - trench_formula(aspect)) < 1e-6 * f_t
    assert abs(f_h - hole_formula(aspect)) < 1e-6 * f_h
    print(f" H/W={aspect:4.1f}: trench {f_t:.5f}, hole {f_h:.6f}")
# Deep limits, reached from the integrals at H/W = 10
assert abs(f_t * 20 - 1) < 0.01 and abs(f_h * 400 - 1) < 0.01

# Worked example: rough values for low-pressure copper seed deposition
width, depth = 100.0, 300.0               # nm
pressure_torr, temperature = 0.1, 450.0   # Torr, K
diameter = 0.8                            # nm, precursor molecule
sticking = 0.1
field_film = 10.0                         # nm on the open surface
trench_length = 5000.0                    # nm
aspect = depth / width
alpha = np.arctan(width / (2 * depth))
f_trench, f_hole = trench_formula(aspect), hole_formula(aspect)

# Shadow of the visible directions on the floor plane: ellipse and disc
p = rng.uniform(-1, 1, size=(400000, 2))
p = p[(p**2).sum(axis=1) < 1]
pz = np.sqrt(1 - (p**2).sum(axis=1))
seen_trench = np.abs(p[:, 0]) * depth / pz < width / 2
seen_hole = np.hypot(p[:, 0], p[:, 1]) * depth / pz < width / 2
ellipse = (p[:, 0] / np.sin(alpha))**2 + p[:, 1]**2 < 1
disc = (p**2).sum(axis=1) < np.sin(alpha)**2
assert np.array_equal(seen_trench, ellipse)
assert np.array_equal(seen_hole, disc)

print(f"Width {width:.0f} nm, depth {depth:.0f} nm, H/W {aspect:.1f}")
print(f"Acceptance half-angle: {np.degrees(alpha):.3f} degrees")
print(f"Direct fraction, trench: {f_trench:.5f}")
print(f"Direct fraction, hole: {f_hole:.5f}")
print(f"Trench-to-hole ratio of direct flux: {f_trench / f_hole:.3f}")
print(f"Film on open field: {field_film:.1f} nm")
print(f"Direct part of floor film, trench of fixed shape: {field_film * f_trench:.3f} nm")
print(f"Direct part of floor film, hole of fixed shape: {field_film * f_hole:.3f} nm")

# Two cases where the square law fails: cos(theta) intensity, off-centre point
c, s_a = np.cos(alpha), np.sin(alpha)
peak_t = mouth_integral("trench", aspect, power=1)
peak_h = mouth_integral("hole", aspect, power=1)
assert abs(peak_t - 2 / np.pi * (alpha + s_a * c)) < 1e-6
assert abs(peak_h - (1 - c**3)) < 1e-6
assert abs(peak_h / peak_t**2 - 1) > 0.03
print("Intensity proportional to cos(theta), same feature:")
print(f" trench {peak_t:.5f}, squared {peak_t**2:.5f}, hole {peak_h:.5f}")
off_t = mouth_integral("trench", 0.5, offset=0.5)
off_h = mouth_integral("hole", 0.5, offset=0.5)
assert abs(off_h / off_t**2 - 1) > 0.03
print("Halfway from centre to wall, H/W = 0.5:")
print(f" trench {off_t:.4f}, squared {off_t**2:.4f}, hole {off_h:.4f}")

# Re-emission: exchange-factor solution against backward ray tracing
totals = {}
for shape, solver, direct in (("trench", trench_total, f_trench),
                              ("hole", hole_total, f_hole)):
    totals[shape] = solver(width, depth, sticking)
    ray_direct, ray_total, error = backward_rays(shape, width, depth, sticking)
    direct_error = np.sqrt(direct * (1 - direct) / 200000)
    assert abs(ray_direct - direct) < 4.5 * direct_error
    # statistical error plus half a percent for the finite cell size
    assert abs(ray_total - totals[shape]) < 4.5 * error + 0.005 * ray_total
    assert abs(solver(width, depth, 1.0) - direct) < 0.002 * direct
    print(f"Total flux fraction, {shape}, sticking {sticking}: "
          f"{totals[shape]:.4f}")
    print(f" ray tracing: {ray_total:.4f} +- {error:.4f}")
    print(f" total / direct: {totals[shape] / direct:.2f}")
    print(f" floor film with re-emission, fixed shape: {field_film * totals[shape]:.2f} nm")
print(f"Square of total trench fraction: {totals['trench']**2:.4f}")

# Gas collisions; the factor sqrt(2) is the mean relative over mean speed
v1, v2 = rng.normal(size=(2, 400000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01
pressure = pressure_torr * const.torr
free_path = const.k * temperature / (
    np.sqrt(2) * np.pi * (diameter * 1e-9)**2 * pressure) * 1e9
print(f"Pressure {pressure_torr} Torr, temperature {temperature:.0f} K")
print(f"Molecular diameter: {diameter} nm")
print(f"Mean free path: {free_path:.3e} nm")
print(f"Depth / mean free path: {depth / free_path:.5f}")
print(f"Half trench length / free path: {trench_length / 2 / free_path:.4f}")
assert trench_length / 2 / free_path < 0.05

# Anisotropy due to consumption: half-space transport, fully absorbing wafer
node, wt = np.polynomial.legendre.leggauss(48)
mu, wt = (node + 1) / 2, wt / 2
h_func = np.ones_like(mu)
for _ in range(400):
    integral = (wt * mu * h_func / (mu[:, None] + mu)).sum(axis=1) / 2
    h_func = 0.5 * (h_func + 1 / integral)
h_normal = 2 / (wt * mu * h_func / (1 + mu)).sum()
exact_normal = h_normal / (2 * (wt * mu * h_func).sum())
linear_normal = 0.5 + 0.75
assert abs(exact_normal - linear_normal) < 0.02
print("Normal intensity / isotropic value, sticking 1:")
print(f" transport {exact_normal:.4f}, linear estimate {linear_normal:.4f}")
for stick in (sticking, 1.0):
    an_t = (1 - stick / 2) * f_trench + stick / 2 * peak_t
    an_h = (1 - stick / 2) * f_hole + stick / 2 * peak_h
    print(f"Direct, linear anisotropy estimate, sticking {stick}: "
          f"trench {an_t:.5f}, hole {an_h:.5f}")
    print(f" hole / trench squared: {an_h / an_t**2:.4f}")

# Finite trench length and narrowing by the growing film
finite = mouth_integral("trench", aspect,
                        half_length=trench_length / 2 / depth)
loss = 1 - finite / f_trench
assert 0 < loss < 0.01
print(f"Trench length {trench_length:.0f} nm: direct loss {100 * loss:.4f} %")
late = (depth + field_film) / (width - 2 * field_film)
print(f"Bound on H/W after film growth: {late:.3f}")
print(f" direct fractions there: trench {trench_formula(late):.5f}, "
      f"hole {hole_formula(late):.5f}")
print("OK")
```

It prints:

```
Direct fractions by mouth integration (dimensionless)
 H/W= 0.5: trench 0.70711, hole 0.500000
 H/W= 1.0: trench 0.44721, hole 0.200000
 H/W= 3.0: trench 0.16440, hole 0.027027
 H/W=10.0: trench 0.04994, hole 0.002494
Width 100 nm, depth 300 nm, H/W 3.0
Acceptance half-angle: 9.462 degrees
Direct fraction, trench: 0.16440
Direct fraction, hole: 0.02703
Trench-to-hole ratio of direct flux: 6.083
Film on open field: 10.0 nm
Direct part of floor film, trench of fixed shape: 1.644 nm
Direct part of floor film, hole of fixed shape: 0.270 nm
Intensity proportional to cos(theta), same feature:
 trench 0.20837, squared 0.04342, hole 0.04027
Halfway from centre to wall, H/W = 0.5:
 trench 0.6396, squared 0.4091, hole 0.4380
Total flux fraction, trench, sticking 0.1: 0.5681
 ray tracing: 0.5681 +- 0.0007
 total / direct: 3.46
 floor film with re-emission, fixed shape: 5.68 nm
Total flux fraction, hole, sticking 0.1: 0.2501
 ray tracing: 0.2505 +- 0.0006
 total / direct: 9.25
 floor film with re-emission, fixed shape: 2.50 nm
Square of total trench fraction: 0.3228
Pressure 0.1 Torr, temperature 450 K
Molecular diameter: 0.8 nm
Mean free path: 1.639e+05 nm
Depth / mean free path: 0.00183
Half trench length / free path: 0.0153
Normal intensity / isotropic value, sticking 1:
 transport 1.2591, linear estimate 1.2500
Direct, linear anisotropy estimate, sticking 0.1: trench 0.16660, hole 0.02769
 hole / trench squared: 0.9976
Direct, linear anisotropy estimate, sticking 1.0: trench 0.18639, hole 0.03365
 hole / trench squared: 0.9685
Trench length 5000 nm: direct loss 0.0731 %
Bound on H/W after film growth: 3.875
 direct fractions there: trench 0.12797, hole 0.01638
OK
```
